# Quasi-Fermi-level drop in a forward-biased Schottky contact: a program that tests the result

```python
"""Split of the electron quasi-Fermi-level drop in a Schottky contact.

Result under test: with r = v_D/v_R and E = exp(V/Vt), the drop inside the
depletion region is Vt*ln((1+r)*E/(1+r*E)); the rest of V is at the interface.
v_R: collection velocity, v_D: diffusion velocity, Vt = kT/q,
V: forward bias, b: band bending divided by Vt, W: depletion width.
SI units inside the program; engineering units in the printed output.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import dawsn

q, k, h, hbar = sc.e, sc.k, sc.h, sc.hbar
T, bias, ratio = 300.0, 0.30, 3.0
Vt = k * T / q
# Rough typical values for a rectifying contact on In2O3
mass = 0.2 * sc.m_e
eps_rel = 9.0
eps = eps_rel * sc.epsilon_0
mobility = 150e-4
barrier = 0.9
D = mobility * Vt
Nc = 2 * (2 * np.pi * mass * k * T / h**2) ** 1.5
vR = np.sqrt(k * T / (2 * np.pi * mass))


def depletion_drop(r, V):
    E = np.exp(V / Vt)
    return Vt * np.log((1 + r) * E / (1 + r * E))


def bending(N, V):
    return barrier - Vt * np.log(Nc / N) - V


def width(N, V):
    return np.sqrt(2 * eps * bending(N, V) / (q * N))


def diffusion_velocity(N, V):
    y = np.sqrt(bending(N, V) / Vt)
    return D * y / (width(N, V) * dawsn(y))


# Collection velocity: Maxwellian quadrature and Richardson constant
s = np.sqrt(k * T / mass)
flux = quad(lambda u: u * np.exp(-u * u / 2), 0, 12)[0]
norm = quad(lambda u: np.exp(-u * u / 2), -12, 12)[0]
assert abs(s * flux / norm / vR - 1) < 1e-8
richardson = 4 * np.pi * q * mass * k**2 / h**3
assert abs(richardson * T**2 / (q * Nc) / vR - 1) < 1e-8

# Donor density that gives the required velocity ratio at the bias
Nd = brentq(lambda N: diffusion_velocity(N, bias) / vR - ratio, 1e22, 1e24)
Vb, W = bending(Nd, bias), width(Nd, bias)
vD = diffusion_velocity(Nd, bias)
field = 2 * Vb / W


def solve_transport(V, v_collect):
    """Integrate the drift-diffusion equation from interface to bulk.

    Densities are in units of the equilibrium interface density. The
    solution is a superposition fixed by the bulk density at x = W.
    """
    b = bending(Nd, V) / Vt
    c = v_collect * width(Nd, V) / D

    def rhs(x, y):
        g = 2 * b * (1 - x)
        return [c + g * y[0], -c + g * y[1]]

    sol = solve_ivp(rhs, (0, 1), [1.0, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-12, dense_output=True)
    bulk = np.exp(b + V / Vt)
    n_m = (bulk - sol.y[1, -1]) / sol.y[0, -1]
    return n_m, sol.sol, b


worst = 0.0
for V in (0.02, 0.10, 0.30):
    for r in (0.3, 3.0, 20.0):
        v_collect = diffusion_velocity(Nd, V) / r
        n_m, _, _ = solve_transport(V, v_collect)
        drop = V - Vt * np.log(n_m)
        worst = max(worst, abs(drop - depletion_drop(r, V)))
        J_ratio = (n_m - 1) / (np.exp(V / Vt) - 1)
        assert abs(J_ratio - r / (1 + r)) < 1e-5
assert worst < 1e-6

# Device at the stated bias: drops and their location
n_m, profile, b = solve_transport(bias, vR)
interface_ode = Vt * np.log(n_m)
drop_ode = bias - interface_ode
drop = depletion_drop(ratio, bias)
assert abs(drop_ode - drop) < 1e-6
assert 6.5e-3 < drop_ode < 7.5e-3
xs = np.linspace(0, 1, 20001)
A, B = profile(xs)
z = (n_m * A + B) * np.exp(-b * (1 - (1 - xs) ** 2))
part = Vt * np.log(z / n_m) / drop_ode
depth50 = W * xs[np.argmax(part > 0.5)]
depth90 = W * xs[np.argmax(part > 0.9)]
assert depth90 < 0.2 * W
small = 1e-5
small_share = (small - Vt * np.log(
    solve_transport(small, diffusion_velocity(Nd, small) / 3)[0])) / small
assert abs(small_share - 0.25) < 2e-3

n0 = Nc * np.exp(-barrier / Vt)
J = q * n0 * vR * (n_m - 1)
J_te = q * n0 * vR * (np.exp(bias / Vt) - 1)

# Kinetic transport: chance that an electron entering from the metal
# reaches the bulk. Linear barrier; scattering restores a Maxwellian.
# Units: thermal speed sqrt(kT/m) = 1 and scattering time = 1.
rng = np.random.default_rng(7)


def escape_probability(accel, count):
    x = np.zeros(count)
    v = np.sqrt(-2 * np.log(1 - rng.random(count)))
    escaped = 0
    while x.size:
        t = rng.exponential(size=x.size)
        disc = v * v - 2 * accel * x
        hits = (v < 0) & (disc >= 0)
        t_hit = np.where(hits, (-v - np.sqrt(np.maximum(disc, 0))) / accel,
                         np.inf)
        x = (x + v * t + 0.5 * accel * t * t)[t_hit > t]
        out = accel * x > 8.0
        escaped += int(out.sum())
        x = x[~out]
        v = rng.standard_normal(x.size)
    return escaped / count


unit_vR = 1 / np.sqrt(2 * np.pi)
slow = 0.05
p_slow = escape_probability(slow, 40000)
p_slow_model = slow / (slow + unit_vR)
# Tolerance: boundary-layer correction of first order in slow, plus noise
assert abs(p_slow / p_slow_model - 1) < 0.10
count = 400000
p_kin = escape_probability(ratio * unit_vR, count)
p_err = np.sqrt(p_kin * (1 - p_kin) / count)
drop_kin = -Vt * np.log(p_kin)
assert 0.5 < drop_kin / drop < 2.0
free_path = np.sqrt(8 * k * T / (np.pi * mass)) * mobility * mass / q
kT_length = Vt / field
assert free_path > kT_length

# Image force: barrier top is lowered and rounded
x = np.geomspace(1e-10, W, 200001)
U = Vb * (1 - x / W) ** 2 - q / (16 * np.pi * eps * x)
top = int(np.argmax(U))
lowering = Vb - U[top]
vD_image = D / trapezoid(np.exp((U[top:] - U[top]) / Vt), x[top:])
drop_image = depletion_drop(vD_image / vR, bias)
assert abs(lowering / np.sqrt(q * field / (4 * np.pi * eps)) - 1) < 0.05

# Tunnelling below a sharp barrier top, WKB with the maximum field
wkb = 4 * np.sqrt(2 * mass * q) / (3 * hbar * field)
gain = 1 + quad(lambda d: np.exp(d / Vt - wkb * d**1.5) / Vt, 0, Vb,
                limit=200, points=[0.02, 0.1])[0]
drop_tunnel = depletion_drop(ratio / gain, bias)
degeneracy = Vt * (Nd / Nc) / np.sqrt(8)
bulk_drop = J * 10e-6 / (q * mobility * Nd)
assert max(drop_kin, drop_image, drop_tunnel) < 0.1 * bias

print(f"Temperature: {T:.0f} K; thermal voltage: {Vt*1e3:.3f} mV")
print(f"Forward bias: {bias:.2f} V; exp(V/Vt): {np.exp(bias/Vt):.4e}")
print(f"Effective mass: {mass/sc.m_e:.2f} m_e; permittivity: {eps_rel:.1f}")
print(f"Mobility: {mobility*1e4:.0f} cm2/Vs; barrier: {barrier:.2f} eV")
print(f"Band density of states Nc: {Nc*1e-6:.3e} cm^-3")
print(f"Donor density solved for: {Nd*1e-6:.3e} cm^-3")
print(f"Band bending at bias: {Vb:.4f} V; divided by Vt: {Vb/Vt:.2f}")
print(f"Depletion width: {W*1e9:.1f} nm")
print(f"Maximum field: {field*1e-8:.4f} MV/cm")
print(f"Collection velocity: {vR*100:.3e} cm/s")
print(f"Diffusion velocity: {vD*100:.3e} cm/s; ratio: {vD/vR:.3f}")
print(f"Mobility times maximum field: {mobility*field*100:.3e} cm/s")
print(f"Equilibrium interface density n0: {n0*1e-6:.3e} cm^-3")
print(f"Interface density over n0, from ODE: {n_m:.4e}")
print(f"Depletion drop, formula: {drop*1e3:.3f} mV")
print(f"Depletion drop, from ODE: {drop_ode*1e3:.3f} mV")
print(f"Vt*ln(4/3): {Vt*np.log(4/3)*1e3:.3f} mV")
print(f"Interface drop, from ODE: {interface_ode*1e3:.2f} mV")
print(f"Depletion share of bias: {100*drop_ode/bias:.2f} %")
print(f"Depletion share at vanishing bias, ratio 3: {small_share:.4f}")
print(f"Largest formula-ODE difference, 9 cases: {worst*1e3:.1e} mV")
print(f"Half of depletion drop within: {depth50*1e9:.2f} nm")
print(f"Nine tenths of depletion drop within: {depth90*1e9:.2f} nm")
print(f"Current density: {J*1e-4:.3e} A/cm2")
print(f"Pure thermionic current density: {J_te*1e-4:.3e} A/cm2")
print(f"Current over pure thermionic current: {J/J_te:.4f}")
print("Neglected effects, each taken alone:")
print(f"Mean free path: {free_path*1e9:.2f} nm")
print(f"Distance for barrier fall of kT: {kT_length*1e9:.2f} nm")
print(f"Diffusive check, simulated escape: {p_slow:.4f}")
print(f"Diffusive check, model escape: {p_slow_model:.4f}")
print(f"Kinetic escape probability: {p_kin:.4f} +- {p_err:.4f}")
print(f"Kinetic drop from current, not density: {drop_kin*1e3:.2f} mV")
print(f"Image-force barrier lowering: {lowering*1e3:.1f} meV")
print(f"Barrier-top distance from metal: {x[top]*1e9:.2f} nm")
print(f"Velocity ratio with image force: {vD_image/vR:.3f}")
print(f"Depletion drop with image force: {drop_image*1e3:.2f} mV")
print(f"Tunnelling gain of collection, WKB: {gain:.2f}")
print(f"Depletion drop with tunnelling gain: {drop_tunnel*1e3:.2f} mV")
print(f"Degeneracy shift of bulk Fermi level: {degeneracy*1e3:.3f} meV")
print(f"Velocity ratio at zero bias: {diffusion_velocity(Nd, 0)/vR:.3f}")
print(f"Drop over 10 um of neutral bulk: {bulk_drop*1e3:.1e} mV")
print("verified")
```

Running it gives:

```
Temperature: 300 K; thermal voltage: 25.852 mV
Forward bias: 0.30 V; exp(V/Vt): 1.0959e+05
Effective mass: 0.20 m_e; permittivity: 9.0
Mobility: 150 cm2/Vs; barrier: 0.90 eV
Band density of states Nc: 2.244e+18 cm^-3
Donor density solved for: 7.423e+16 cm^-3
Band bending at bias: 0.5119 V; divided by Vt: 19.80
Depletion width: 82.8 nm
Maximum field: 0.1236 MV/cm
Collection velocity: 6.015e+06 cm/s
Diffusion velocity: 1.805e+07 cm/s; ratio: 3.000
Mobility times maximum field: 1.854e+07 cm/s
Equilibrium interface density n0: 1.705e+03 cm^-3
Interface density over n0, from ODE: 8.2194e+04
Depletion drop, formula: 7.437 mV
Depletion drop, from ODE: 7.437 mV
Vt*ln(4/3): 7.437 mV
Interface drop, from ODE: 292.56 mV
Depletion share of bias: 2.48 %
Depletion share at vanishing bias, ratio 3: 0.2500
Largest formula-ODE difference, 9 cases: 1.0e-08 mV
Half of depletion drop within: 1.35 nm
Nine tenths of depletion drop within: 4.83 nm
Current density: 1.351e-04 A/cm2
Pure thermionic current density: 1.801e-04 A/cm2
Current over pure thermionic current: 0.7500
Neglected effects, each taken alone:
Mean free path: 4.10 nm
Distance for barrier fall of kT: 2.09 nm
Diffusive check, simulated escape: 0.1152
Diffusive check, model escape: 0.1114
Kinetic escape probability: 0.8431 +- 0.0006
Kinetic drop from current, not density: 4.41 mV
Image-force barrier lowering: 44.2 meV
Barrier-top distance from metal: 1.82 nm
Velocity ratio with image force: 1.972
Depletion drop with image force: 10.60 mV
Tunnelling gain of collection, WKB: 3.05
Depletion drop with tunnelling gain: 18.14 mV
Degeneracy shift of bulk Fermi level: 0.302 meV
Velocity ratio at zero bias: 3.818
Drop over 10 um of neutral bulk: 7.6e-05 mV
verified
```
